# Why the Mermin-Wagner Theorem Does Not Forbid Ferroelectric Monolayers: a numerical check

```python
"""
Result under test: Mermin-Wagner does not forbid polar order in a monolayer
whose crystal anisotropy leaves discrete polarization directions.
Model on a square lattice, polarization angle theta, fixed length:
 E = -J sum_bonds cos(theta_i-theta_j) + (V/16) sum(1-cos 4 theta)
     - h sum cos theta.
J: stiffness, V: anisotropy curvature, h: field energy, kT: thermal energy.
Rigorous ceiling: m <= [1 + (kT/J) G((h+V)/J)]**(-1/2), m = <cos theta>,
G(e) = Brillouin-zone mean of 1/(4-2 cos qx-2 cos qy+e).
Strong anisotropy gives two Ising models, for which a contour bound
proves order at low temperature. Finite anisotropy is tested by simulation.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import ellipkm1

# Rough parameters in the regime of monolayer SnSe
J = 0.10                    # eV
barrier = 0.010             # eV per cell, between neighbouring directions
V = 8 * barrier             # eV
temperature = 300.0         # K
cell = 0.43e-9              # m
thickness = 0.60e-9         # m
polarization_3d = 0.20      # C/m2
gate_distance = 10e-9       # m, a metal plane on each side
polar_shift = 0.03e-9       # m, relative sublattice displacement
central_barrier = 0.030     # eV per cell, for the polarization length
kT = const.k * temperature / const.e
t = kT / J


def green(e):
    """Closed form of the zone mean G(e)."""
    complementary = e * (8 + e) / (4 + e)**2
    return 2 * ellipkm1(complementary) / (np.pi * (4 + e))


def lattice_k2(size):
    q = 2 * np.pi * np.arange(size) / size
    return 4 - 2*np.cos(q)[:, None] - 2*np.cos(q)[None, :]


def ceiling(e, reduced_temperature):
    return 1 / np.sqrt(1 + reduced_temperature * green(e))


# Closed form against a direct zone sum, and its logarithmic limit
for e in (0.2, 0.8, 3.0):
    assert abs(np.mean(1 / (lattice_k2(400) + e)) - green(e)) < 1e-10
assert abs(green(1e-7) - np.log(32 / 1e-7) / (4*np.pi)) < 1e-6

# Inequality on a 2 x 2 torus (each neighbour pair has two bonds),
# by explicit integration over all four angles
j0, v0, h0, t0 = 1.0, 0.6, 0.3, 0.5
angles = 2 * np.pi * np.arange(24) / 24
grid = np.meshgrid(*([angles] * 4), indexing="ij")
pairs = ((0, 1), (0, 2), (1, 3), (2, 3))


def torus_energy(a):
    bond = sum(-2 * j0 * np.cos(a[i] - a[k]) for i, k in pairs)
    site = sum(v0 * (1 - np.cos(4*x)) / 16 - h0*np.cos(x) for x in a)
    return bond + site


energy = torus_energy(grid)
weight = np.exp(-(energy - energy.min()) / t0)
weight /= weight.sum()


def average(x):
    return float(np.sum(weight * x))


gradient = []
delta = 1e-4
for i in range(4):
    plus, minus = list(grid), list(grid)
    plus[i] = grid[i] + delta
    minus[i] = grid[i] - delta
    gradient.append((torus_energy(plus) - torus_energy(minus)) / (2*delta))
m0 = average(np.cos(grid[0]))
c0 = average(np.cos(4 * grid[0]))
small_k2 = []
for a, b in itertools.product((1, -1), repeat=2):
    phase = (1, b, a, a*b)
    k2 = 2*(1-a) + 2*(1-b)
    small_k2.append(k2)
    wave = sum(f * np.sin(x) for f, x in zip(phase, grid))
    force = sum(f * x for f, x in zip(phase, gradient))
    curvature_limit = 4 * (j0*k2 + h0*m0 + v0*c0)
    assert abs(average(wave * force) - t0 * 4 * m0) < 1e-6
    assert average(force**2) <= t0 * curvature_limit + 1e-6
    if k2 == 0:
        assert abs(average(force**2) - t0 * curvature_limit) < 1e-6
    assert average(wave**2) >= t0 * (4*m0)**2 / curvature_limit - 1e-6
small_sum = np.mean([1 / (j0*k2 + h0 + v0) for k2 in small_k2])
small_ceiling = 1 / np.sqrt(1 + t0 * small_sum)
assert m0 <= small_ceiling

# Four directions as two Ising variables: dot product is their half sum
for s1, u1, s2, u2 in itertools.product((-1, 1), repeat=4):
    angle1, angle2 = np.arctan2(u1, s1), np.arctan2(u2, s2)
    assert abs(np.cos(angle1-angle2) - (s1*s2 + u1*u2)/2) < 1e-12


def contour_bound(reduced_temperature):
    """Bound on a reversed Ising spin; temperature in broken-bond units."""
    x = 9 * np.exp(-2 / reduced_temperature)
    return x**2 / (9 * (1-x)**2)


def reversed_probability(width, reduced_temperature):
    """Central spin in a square with a plus boundary, transfer matrix."""
    spins = np.array(list(itertools.product((0, 1), repeat=width)))
    factor = np.exp(-1 / reduced_temperature)
    padded = np.pad(spins, ((0, 0), (1, 1)))
    row = factor ** np.abs(np.diff(padded, axis=1)).sum(axis=1)
    ones = spins.sum(axis=1)
    broken = ones[:, None] + ones[None, :] - 2 * spins @ spins.T
    transfer = factor ** broken
    vector = row * factor ** ones
    for _ in range(width // 2):
        vector = row * (transfer @ vector)
    central = vector**2 / row
    return float(central[spins[:, width//2] == 1].sum() / central.sum())


ratio = 3 / np.sqrt(2)
x_limit = ratio / (1 + ratio)
proof_t = -1 / np.log(np.sqrt(x_limit) / 3)
assert abs(contour_bound(proof_t) - 0.5) < 1e-10
for width in (5, 9):
    for test_t in (t, 0.4, 0.6, proof_t):
        assert reversed_probability(width, test_t) <= contour_bound(test_t)
hot_order = 1 - 2 * reversed_probability(9, 3.0)
assert hot_order < 0.1

# Enumerate regions around the origin and compare their contour counts
steps = ((1, 0), (-1, 0), (0, 1), (0, -1))
regions = {frozenset([(0, 0)])}
contours = {4: 0, 6: 0, 8: 0}
for _ in range(4):
    larger = set()
    for region in regions:
        edge = 0
        for x, y in region:
            for dx, dy in steps:
                neighbour = (x+dx, y+dy)
                if neighbour not in region:
                    edge += 1
                    larger.add(region | {neighbour})
        if edge in contours:
            contours[edge] += 1
    regions = larger
for length, number in contours.items():
    assert 0 < number <= (length//2 - 1) * 3**(length-2)


def gaussian(v, reduced_temperature, fold=4):
    """Variational Gaussian, energies in J: stiffness, curvature, variance."""
    stiffness, curvature = 1.0, v
    variance = 0.0
    for _ in range(600):
        e = max(curvature / stiffness, 1e-290)
        g = green(e)
        variance = reduced_temperature * g / stiffness
        bond = reduced_temperature * (1 - e*g) / (2*stiffness)
        stiffness = np.exp(-bond / 2)
        curvature = v * np.exp(-fold**2 * variance / 2)
    return stiffness, curvature, variance


j_eff, v_eff, variance = gaussian(V/J, t)
gaussian_m = np.exp(-variance / 2)
weak_a, weak_b = gaussian(1e-6, t), gaussian(1e-7, t)
slope = np.log(weak_a[1] / weak_b[1]) / np.log(10)
survival = 16 * t / (8*np.pi*weak_b[0])
assert abs(slope - 1 / (1-survival)) < 2e-3
sixfold_t = 0.65
sixfold = gaussian(1e-3, sixfold_t, fold=6)
sixfold_number = 36 * sixfold_t / (8*np.pi*sixfold[0])
assert sixfold_number > 1 and sixfold[1] < 1e-100
fourfold = gaussian(1e-3, sixfold_t, fold=4)
assert fourfold[1] > 1e-20

# Monte Carlo, first copy with anisotropy and second copy without it
rng = np.random.default_rng(12345)


def neighbour_sum(x):
    return (np.roll(x, 1, 1) + np.roll(x, -1, 1)
            + np.roll(x, 1, 2) + np.roll(x, -1, 2))


def cosine4(c):
    c2 = c*c
    return 8*c2*(c2-1) + 1


def simulate(size, sweeps=6000, discard=1000):
    theta = np.zeros((2, size, size))
    c, s = np.cos(theta), np.sin(theta)
    strength = np.array([V/J, 0.0])[:, None, None] / 16
    parity = np.indices((size, size)).sum(axis=0) % 2
    record = []
    for sweep in range(sweeps):
        for colour in (0, 1):
            trial = theta + 0.8 * (2*rng.random(theta.shape) - 1)
            ct, st = np.cos(trial), np.sin(trial)
            change = -((ct-c)*neighbour_sum(c) + (st-s)*neighbour_sum(s))
            change -= strength * (cosine4(ct) - cosine4(c))
            chance = np.exp(np.minimum(0, -change / t))
            accept = (parity == colour) & (rng.random(theta.shape) < chance)
            theta = np.where(accept, trial, theta)
            c, s = np.where(accept, ct, c), np.where(accept, st, s)
        if sweep >= discard:
            mx, my = c.mean(axis=(1, 2)), s.mean(axis=(1, 2))
            record.append((mx[0], np.hypot(mx[1], my[1]),
                           cosine4(c[0]).mean()))
    record = np.array(record)
    blocks = record.reshape(20, -1, 3).mean(axis=1)
    error = blocks.std(axis=0, ddof=1) / np.sqrt(20)
    return record.mean(axis=0), error, record[:, 0].min()


small_mc, small_error, small_min = simulate(10)
large_mc, large_error, large_min = simulate(40)
assert small_min > 0.3 and large_min > 0.7   # no change of polar direction
assert abs(small_mc[0] - large_mc[0]) < 0.006
assert large_mc[0] <= ceiling(V/J, t)
# The Gaussian form is approximate, hence these physical tolerances
assert abs(large_mc[0] - gaussian_m) < 0.015
assert abs(large_mc[2] - v_eff/(V/J)) < 0.10
assert small_mc[1] - large_mc[1] > 0.012

# Isotropic finite sheet: omit the uniform rotation from the mode sum
iso_stiffness = gaussian(1e-40, t)[0]


def finite_sum(size):
    k2 = lattice_k2(size).ravel()[1:]
    return np.sum(1/k2) / size**2


offset = finite_sum(256) - np.log(256)/(2*np.pi)
assert abs(finite_sum(64) - np.log(64)/(2*np.pi) - offset) < 1e-3
iso_prediction = {}
for size, result in ((10, small_mc), (40, large_mc)):
    iso_prediction[size] = np.exp(-t*finite_sum(size)/(2*iso_stiffness))
    assert abs(result[1] - iso_prediction[size]) < 0.012
log_size = 2*np.pi * (2*np.log(2)*iso_stiffness/t - offset)
half_size = np.exp(log_size) * cell

# Dipolar stiffness g*ky^2/k per cell, with k in units of inverse cell
sheet_polarization = polarization_3d * thickness
g = cell * sheet_polarization**2 / (2*const.epsilon_0) / const.e
gamma = g / J
cutoff = np.sqrt(4*np.pi)   # circle with the area of the square zone
k_test = 0.05
phi = 2*np.pi*np.arange(4000)/4000
angular = np.mean(1/(k_test**2 + gamma*k_test*np.sin(phi)**2))
assert abs(angular*np.sqrt(k_test**2*(k_test**2+gamma*k_test)) - 1) < 1e-9


def radial_variance(v=0.0, dipole=0.0, gate=None, low=1e-12):
    def integrand(y):
        k = np.exp(y)
        screening = 1.0 if gate is None else np.tanh(k*gate)
        base = k*k + v
        return k*k / np.sqrt(base*(base + dipole*k*screening))
    return t/(2*np.pi) * quad(integrand, np.log(low), np.log(cutoff),
                              epsabs=1e-11, epsrel=1e-10, limit=300)[0]


dipole_variance = t/np.pi * np.arcsinh(np.sqrt(cutoff/gamma))
assert abs(radial_variance(dipole=gamma) - dipole_variance) < 1e-6
gate = gate_distance / cell
gated_slope = (radial_variance(dipole=gamma, gate=gate, low=1e-8)
               - radial_variance(dipole=gamma, gate=gate, low=1e-7))
gated_slope /= np.log(10)
gated_formula = t / (2*np.pi*np.sqrt(1+gamma*gate))
assert abs(gated_slope/gated_formula - 1) < 1e-4
without_dipole = radial_variance(v=V/J)
with_dipole = radial_variance(v=V/J, dipole=gamma)
with_gate = radial_variance(v=V/J, dipole=gamma, gate=gate)

# Poisson equation between grounded planes tests the screening factor
points, q_test = 401, 1.5
z = np.linspace(-1, 1, points+2)
dz = z[1] - z[0]
matrix = (np.diag(np.full(points, 2/dz**2 + q_test**2))
          - np.diag(np.full(points-1, 1/dz**2), 1)
          - np.diag(np.full(points-1, 1/dz**2), -1))
source = np.zeros(points)
source[points//2] = 1/dz
potential = np.linalg.solve(matrix, source)[points//2]
assert abs(potential - np.tanh(q_test)/(2*q_test)) < 1e-4

# Quantum motion and polarization-length fluctuations, harmonic estimates
reduced_mass = 118.71*78.971/(118.71+78.971)*const.atomic_mass
inertia = reduced_mass * polar_shift**2
stiffnesses = J*lattice_k2(120) + V
quantum = const.hbar*np.sqrt(stiffnesses*const.e/inertia)/const.e
classical_variance = np.mean(kT/stiffnesses)
quantum_variance = np.mean(quantum/(2*stiffnesses)/np.tanh(quantum/(2*kT)))
length_rms = np.sqrt(t*green(8*central_barrier/J))
field_energy = sheet_polarization*cell**2*1e6/const.e  # 0.01 MV/cm


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("Stiffness J", J, "eV")
show("Rotation barrier per cell", barrier, "eV")
show("Anisotropy curvature V", V, "eV")
show("Temperature", temperature, "K")
show("Thermal energy", kT, "eV")
show("kT/J", t)
show("Cell length", cell*1e9, "nm")
show("Layer thickness", thickness*1e9, "nm")
show("Polarization", polarization_3d*100, "uC/cm2")
show("G at V/J", green(V/J))
show("Rigorous ceiling on m with anisotropy", ceiling(V/J, t))
for e in (1e-3, 1e-30, 1e-280):
    show(f"Isotropic ceiling at h/J={e:.0e}", ceiling(e, t))
show("Field energy at 0.01 MV/cm", field_energy, "eV")
show("Isotropic ceiling at 0.01 MV/cm", ceiling(field_energy/J, t))
show("Small torus m", m0)
show("Small torus ceiling", small_ceiling)
show("Gaussian angle variance", variance, "rad2")
show("Gaussian m", gaussian_m)
show("Gaussian J_eff/J", j_eff)
show("Gaussian V_eff/V", v_eff/(V/J))
for size, result, error in ((10, small_mc, small_error),
                            (40, large_mc, large_error)):
    print(f"MC anisotropic m, L={size}: {result[0]:.5f} +/- {error[0]:.5f}")
    print(f"MC isotropic |m|, L={size}: {result[1]:.5f} +/- {error[1]:.5f}")
    show(f"Gaussian isotropic |m|, L={size}", iso_prediction[size])
show("MC mean cos(4 theta), L=40", large_mc[2])
show("Isotropic half-order size", half_size/1000, "km")
show("Contour bound on reversed spin at 300 K", contour_bound(t))
show("Transfer-matrix reversed spin at 300 K", reversed_probability(9, t))
show("Contour proof limit kT/J", proof_t)
show("Contour proof limit", proof_t*J*const.e/const.k, "K")
show("Ising central order at kT/J=3, width 9", hot_order)
print("Contours of length 4, 6, 8:", *contours.values())
show("Fourfold weak-anisotropy number at 300 K", survival)
show("Sixfold test kT/J", sixfold_t)
show("Sixfold weak-anisotropy number", sixfold_number)
show("Dipolar stiffness g", g, "eV")
show("Dipoles only: angle variance", dipole_variance, "rad2")
show("Gate distance on each side", gate_distance*1e9, "nm")
show("Gated variance per unit log size", gated_formula, "rad2")
show("Continuum variance, V without dipoles", without_dipole, "rad2")
show("Continuum variance, V with dipoles", with_dipole, "rad2")
show("Continuum variance, V with gated dipoles", with_gate, "rad2")
show("Polar displacement", polar_shift*1e9, "nm")
show("Largest angular quantum", quantum.max(), "eV")
show("Classical harmonic variance", classical_variance, "rad2")
show("Quantum harmonic variance", quantum_variance, "rad2")
show("Central barrier per cell", central_barrier, "eV")
show("Relative polarization-length rms", length_rms)
print("all assertions hold")
```

Running it gives:

```
Stiffness J: 0.1 eV
Rotation barrier per cell: 0.01 eV
Anisotropy curvature V: 0.08 eV
Temperature: 300 K
Thermal energy: 0.025852 eV
kT/J: 0.25852
Cell length: 0.43 nm
Layer thickness: 0.6 nm
Polarization: 20 uC/cm2
G at V/J: 0.27418
Rigorous ceiling on m with anisotropy: 0.96634
Isotropic ceiling at h/J=1e-03: 0.90782
Isotropic ceiling at h/J=1e-30: 0.63342
Isotropic ceiling at h/J=1e-280: 0.26412
Field energy at 0.01 MV/cm: 0.00013849 eV
Isotropic ceiling at 0.01 MV/cm: 0.91034
Small torus m: 0.7185
Small torus ceiling: 0.91137
Gaussian angle variance: 0.091696 rad2
Gaussian m: 0.95519
Gaussian J_eff/J: 0.94249
Gaussian V_eff/V: 0.48019
MC anisotropic m, L=10: 0.95291 +/- 0.00078
MC isotropic |m|, L=10: 0.94272 +/- 0.00075
Gaussian isotropic |m|, L=10: 0.94414
MC anisotropic m, L=40: 0.95441 +/- 0.00019
MC isotropic |m|, L=40: 0.91572 +/- 0.00177
Gaussian isotropic |m|, L=40: 0.91568
MC mean cos(4 theta), L=40: 0.48759
Isotropic half-order size: 14.253 km
Contour bound on reversed spin at 300 K: 1.7297e-06
Transfer-matrix reversed spin at 300 K: 1.9101e-07
Contour proof limit kT/J: 0.77416
Contour proof limit: 898.38 K
Ising central order at kT/J=3, width 9: 0.002563
Contours of length 4, 6, 8: 1 4 22
Fourfold weak-anisotropy number at 300 K: 0.17638
Sixfold test kT/J: 0.65
Sixfold weak-anisotropy number: 1.135
Dipolar stiffness g: 2.1824 eV
Dipoles only: angle variance: 0.032327 rad2
Gate distance on each side: 10 nm
Gated variance per unit log size: 0.0018245 rad2
Continuum variance, V without dipoles: 0.057929 rad2
Continuum variance, V with dipoles: 0.018321 rad2
Continuum variance, V with gated dipoles: 0.018328 rad2
Polar displacement: 0.03 nm
Largest angular quantum: 0.029358 eV
Classical harmonic variance: 0.070881 rad2
Quantum harmonic variance: 0.074001 rad2
Central barrier per cell: 0.03 eV
Relative polarization-length rms: 0.21341
all assertions hold
```
